# Nuclear-Charge Dependence of 1s Errors in Regular Relativistic Approximations: verification in Python

```python
# Result under test: for one electron in V = -Z/r (hartree atomic units),
# with Dirac 1s energy E (rest energy removed) and 1s errors "scheme - Dirac":
#   ZORA        -E^2/(2c^2+E)     -> -Z^4/(8 c^2)   for small Z/c
#   scaled ZORA  0 exactly
#   FORA        -E^3/(2c^2+E)^2   -> +Z^6/(32 c^4)
#   IORA         numerical        -> -Z^6/(32 c^4)
# W = p c^2/(2c^2-V)^2 p is the small-component metric; FORA is the
# expectation value E_ZORA*(1-<W>), since its Hamiltonian has no lower bound.
import numpy as np
from scipy.constants import fine_structure
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

c = 1.0 / fine_structure
two_c2 = 2.0 * c**2

# One even-tempered Slater 1s basis for all Z, and a logarithmic radial grid
zeta_min, ratio, n_basis = 5.0, 1.4, 56
zetas = zeta_min * ratio ** np.arange(n_basis)
step = 0.05
r = np.exp(np.arange(-38.0, 2.2, step))
volume = step * r**3                       # r^2 dr on the logarithmic grid
basis = 2.0 * zetas[:, None]**1.5 * np.exp(-zetas[:, None] * r)
slope = -zetas[:, None] * basis


def gram(functions, weight):
    return (functions * (weight * volume)) @ functions.T


overlap = gram(basis, np.ones_like(r))


def hamiltonian(Z, energy_in_denominator=0.0):
    kinetic = c**2 * r / ((two_c2 + energy_in_denominator) * r + Z)
    return gram(basis, -Z / r) + gram(slope, kinetic)


def lowest_state(H, metric, Z):
    """Lowest solution of H v = E metric v, polished by inverse iteration."""
    shifted = H + Z**2 * metric            # positive definite
    d = 1.0 / np.sqrt(np.diag(shifted))
    dd = np.outer(d, d)
    Hs, Ms, Bs = H * dd, metric * dd, shifted * dd
    v = eigh(Ms, Bs, subset_by_index=[n_basis - 1, n_basis - 1])[1][:, 0]
    v /= np.sqrt(v @ Ms @ v)
    guess = 1.02 * (v @ Hs @ v)
    for _ in range(5):
        v = np.linalg.solve(Hs - guess * Ms, Ms @ v)
        v /= np.sqrt(v @ Ms @ v)
    return v @ Hs @ v, v * d


def dirac_formula(Z):
    return -Z**2 / (1.0 + np.sqrt(1.0 - (Z / c)**2))


def dirac_in_basis(Z):
    energy = 0.0
    for _ in range(30):
        energy = lowest_state(hamiltonian(Z, energy), overlap, Z)[0]
    return energy


def iora_radial(Z):
    """IORA 1s energy from the radial equation, y = r phi'/phi, no basis."""
    gamma = np.sqrt(1.0 - (Z / c)**2)

    def mismatch(E):
        def rhs(x, y):
            rad = np.exp(x)
            t = rad / (two_c2 * rad + Z)
            g = Z / (two_c2 * rad + Z)
            K = c**2 * t * (1.0 - E * t)
            dlnK = g - E * t * g / (1.0 - E * t)
            return -y**2 - y * (1.0 + dlnK) - (E * rad**2 + Z * rad) / K
        x_mid = -np.log(Z)
        decay = np.sqrt(-E / (0.5 - E / (4.0 * c**2)))
        opts = dict(method="DOP853", rtol=1e-12, atol=1e-13)
        out = solve_ivp(rhs, (x_mid + np.log(1e-7), x_mid),
                        [gamma - 1.0], **opts)
        far = x_mid + np.log(40.0)
        inw = solve_ivp(rhs, (far, x_mid), [-decay * np.exp(far)], **opts)
        assert out.success and inw.success
        return out.y[0, -1] - inw.y[0, -1]

    centre = dirac_formula(Z)
    return brentq(mismatch, 1.05 * centre, 0.98 * centre,
                  xtol=1e-12, rtol=1e-14)


def fora_trial_energy(Z, zeta):
    """<f|H_FORA|f> for the normalized trial function f ~ exp(-zeta r)."""
    f = 2.0 * zeta**1.5 * np.exp(-zeta * r)
    t = r / (two_c2 * r + Z)
    g = Z / (two_c2 * r + Z)
    k1, k2 = c**2 * t, c**2 * t**2
    Hf = -Z / r * f + k1 * ((2 + g) / r * zeta - zeta**2) * f
    Wf = k2 * ((2 + 2 * g) / r * zeta - zeta**2) * f
    return np.sum(volume * (f - Wf) * Hf)


charges = np.arange(20.0, 101.0, 10.0)
rows = []
for Z in charges:
    E = dirac_formula(Z)
    H = hamiltonian(Z)
    W = gram(slope, c**2 * r**2 / (two_c2 * r + Z)**2)
    E_zora, v = lowest_state(H, overlap, Z)
    w = v @ W @ v
    E_scaled = E_zora / (1.0 + w)
    E_fora = E_zora * (1.0 - w)
    E_iora = lowest_state(H, overlap + W, Z)[0]
    rows.append([E, E_zora, E_scaled, E_fora, E_iora, w])
    zora_formula = -E**2 / (two_c2 + E)
    fora_formula = -E**3 / (two_c2 + E)**2
    # tolerance: finite-basis error, far below the smallest scheme error
    tol = min(1e-7 * abs(E), 2e-3 * fora_formula)
    assert abs(E_zora - E - zora_formula) < tol, (Z, "ZORA")
    assert abs(E_scaled - E) < tol, (Z, "scaled ZORA")
    assert abs(E_fora - E - fora_formula) < tol, (Z, "FORA")
    assert abs(w + E / (two_c2 + E)) < 1e-6, (Z, "metric")
    assert E_iora < E - 10 * tol, (Z, "IORA lies below Dirac")
data = np.array(rows)
E_dirac = data[:, 0]
errors = data[:, 1:5] - E_dirac[:, None]   # ZORA, scaled, FORA, IORA

# Dirac formula against self-consistent elimination in the same basis
dirac_check = {}
for Z in (20.0, 100.0):
    dirac_check[Z] = dirac_in_basis(Z)
    assert abs(dirac_check[Z] / dirac_formula(Z) - 1.0) < 1e-7

# IORA in the basis against direct radial integration
iora_check = {}
for i in (0, -1):
    Z = charges[i]
    iora_check[Z] = iora_radial(Z)
    assert abs(iora_check[Z] / data[i, 4] - 1.0) < 1e-7, (Z, "IORA radial")

# Small-Z limit of the IORA error; tolerances allow for terms of order (Z/c)^2
small = {Z: iora_radial(Z) - dirac_formula(Z) for Z in (5.0, 10.0)}
small_coef = {Z: 32 * c**4 * small[Z] / Z**6 for Z in small}
small_power = np.log(small[10.0] / small[5.0]) / np.log(2.0)
assert abs(small_coef[5.0] + 1.0) < 0.03
assert abs(small_power - 6.0) < 0.1

# FORA Hamiltonian: trial energy falls in proportion to the exponent
collapse = {}
for Z in (20.0, 100.0):
    collapse[Z] = [fora_trial_energy(Z, z) for z in (1e6, 1e7)]
    assert collapse[Z][0] < 0 and 9.0 < collapse[Z][1] / collapse[Z][0] < 11.0

# Powers of Z: fit over the full range and local slopes at both ends
names = {"ZORA": 0, "FORA": 2, "IORA": 3}
lnZ = np.log(charges)
fit, low, high = {}, {}, {}
for name, k in names.items():
    ln_err = np.log(np.abs(errors[:, k]))
    fit[name] = np.polyfit(lnZ, ln_err, 1)[0]
    local = np.diff(ln_err) / np.diff(lnZ)
    low[name], high[name] = local[0], local[-1]


def local_formula(Z):
    E = dirac_formula(Z)
    nu = Z**2 / (np.sqrt(1.0 - (Z / c)**2) * abs(E))
    w = -E / (two_c2 + E)
    return {"ZORA": nu * (2 + w), "FORA": nu * (3 + 2 * w)}


for name in ("ZORA", "FORA"):              # finite interval: small curvature
    assert abs(low[name] - local_formula(np.sqrt(600.0))[name]) < 0.03
    assert abs(high[name] - local_formula(np.sqrt(9000.0))[name]) < 0.03

print(f"speed of light c = {c:.6f} a.u.")
print(f"basis: {n_basis} Slater 1s, ratio {ratio}")
print(f"exponents {zetas[0]:.1f} to {zetas[-1]:.3e} bohr^-1")
print("1s energy and errors (scheme - Dirac), all in hartree")
print("  Z    E_Dirac       ZORA        scaled     FORA        IORA")
for Z, E, e in zip(charges, E_dirac, errors):
    print(f"{Z:4.0f} {E:12.5f} {e[0]:12.5f} {e[1]:10.1e}"
          f" {e[2]:11.5f} {e[3]:11.5f}")
print("power of Z: fit 20-100, local 20-30, local 90-100")
for name in names:
    print(f"  {name}: {fit[name]:.3f}, {low[name]:.3f}, {high[name]:.3f}")
for Z in (20.0, 100.0):
    p = local_formula(Z)
    print(f"formula power at Z={Z:.0f}: ZORA {p['ZORA']:.3f},"
          f" FORA {p['FORA']:.3f}")
print("error / leading term: ZORA, FORA, IORA")
for i in (0, -1):
    Z = charges[i]
    a = errors[i, 0] / (-Z**4 / (8 * c**2))
    b = errors[i, 2] / (Z**6 / (32 * c**4))
    d = errors[i, 3] / (-Z**6 / (32 * c**4))
    print(f"  Z={Z:.0f}: {a:.4f}, {b:.4f}, {d:.4f}")
for Z in small:
    print(f"IORA radial Z={Z:.0f}: error {small[Z]:.4e} hartree,"
          f" ratio {-small_coef[Z]:.4f}")
print(f"IORA power between Z=5 and 10: {small_power:.4f}")
for Z in iora_check:
    print(f"Z={Z:.0f} IORA without basis: {iora_check[Z]:.5f} hartree")
    print(f"Z={Z:.0f} Dirac in basis: {dirac_check[Z]:.5f} hartree")
for Z in collapse:
    print(f"Z={Z:.0f} FORA trial energy, zeta=1e6, 1e7 bohr^-1:"
          f" {collapse[Z][0]:.3e}, {collapse[Z][1]:.3e} hartree")
i80 = int(np.argmin(abs(charges - 80.0)))
E, Ez, Es, Ef, Ei, w = data[i80]
print(f"Z=80: gamma = {np.sqrt(1 - (80 / c)**2):.6f}")
print(f"Z=80: lambda = {two_c2 / (two_c2 + E):.6f}, <W> = {w:.6f}")
print(f"Z=80: ZORA {Ez:.4f}, scaled {Es:.4f} hartree")
print(f"Z=80: FORA {Ef:.4f}, IORA {Ei:.4f} hartree")
print("Z=80 errors in percent of |E|: ZORA, FORA, IORA")
print("  " + ", ".join(f"{100 * errors[i80, k] / abs(E):.3f}"
                       for k in names.values()))
print("all tests passed")
```

Printed output:

```
speed of light c = 137.035999 a.u.
basis: 56 Slater 1s, ratio 1.4
exponents 5.0 to 5.445e+08 bohr^-1
1s energy and errors (scheme - Dirac), all in hartree
  Z    E_Dirac       ZORA        scaled     FORA        IORA
  20   -201.07652     -1.08232    8.5e-08     0.00583    -0.00567
  30   -455.52491     -5.59274    4.9e-07     0.06867    -0.06469
  40   -817.80750    -18.20388    2.6e-07     0.40521    -0.36447
  50  -1294.62615    -46.21934    3.9e-08     1.65007    -1.39826
  60  -1895.68234   -100.76851    1.1e-06     5.35654    -4.21766
  70  -2634.84653   -198.79276   -3.4e-07    14.99843   -10.81201
  80  -3532.19209   -366.67696    1.5e-06    38.06475   -24.70889
  90  -4617.75755   -647.34980   -5.7e-07    90.75006   -52.00997
 100  -5939.19519  -1115.61271    1.6e-06   209.55562  -103.38986
power of Z: fit 20-100, local 20-30, local 90-100
  ZORA: 4.286, 4.051, 5.166
  FORA: 6.477, 6.084, 7.943
  IORA: 6.079, 6.003, 6.521
formula power at Z=20: ZORA 4.032, FORA 6.054
formula power at Z=100: ZORA 5.388, FORA 8.313
error / leading term: ZORA, FORA, IORA
  Z=20: 1.0162, 1.0272, 1.0003
  Z=100: 1.6760, 2.3648, 1.1667
IORA radial Z=5: error -1.3846e-06 hartree, ratio 1.0000
IORA radial Z=10: error -8.8617e-05 hartree, ratio 1.0000
IORA power between Z=5 and 10: 6.0000
Z=20 IORA without basis: -201.08220 hartree
Z=20 Dirac in basis: -201.07652 hartree
Z=100 IORA without basis: -6042.58505 hartree
Z=100 Dirac in basis: -5939.19519 hartree
Z=20 FORA trial energy, zeta=1e6, 1e7 bohr^-1: -1.926e+11, -1.944e+12 hartree
Z=100 FORA trial energy, zeta=1e6, 1e7 bohr^-1: -9.332e+08, -9.355e+09 hartree
Z=80: gamma = 0.811906
Z=80: lambda = 1.103810, <W> = 0.103810
Z=80: ZORA -3898.8691, scaled -3532.1921 hartree
Z=80: FORA -3494.1273, IORA -3556.9010 hartree
Z=80 errors in percent of |E|: ZORA, FORA, IORA
  -10.381, 1.078, -0.700
all tests passed
```
